# Isolated and Periodic Energies of an Exponential Model Charge: test program

```python
# Result under test: a rigid charge rho(r) = q exp(-2r/a)/(pi a^3) in a uniform
# dielectric eps has isolated energy 5 q^2/(16 eps a). Its periodic energy, with
# neutralizing background and zero mean potential, is
#   E_iso + q^2 xi/(2 eps) + 2 pi q^2 a^2/(eps V) - overlap,
# where V is the cell volume and xi is the potential at a unit point charge
# due to its periodic images and the background. The overlap is exponentially small.
# Lengths: nm; energies: eV; charges: e. COULOMB = e^2/(4 pi eps0) in eV nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

PI = np.pi
COULOMB = const.e / (4 * PI * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9

# Chosen parameters, in the rough regime of an oxygen vacancy in SrTiO3
q, eps, a, L = 2.0, 6.0, 0.15, 1.6
sigma = 0.20              # width of a Gaussian charge used as the "true" density
lattice = 0.40            # rough cubic lattice parameter
valence_electrons = 24    # O 2s and 2p electrons per formula unit
curie_constant, curie_temperature = 8.0e4, 35.0   # rough values, K


def density(r):
    return q * np.exp(-2 * r / a) / (PI * a**3)


def model_ft(g2):
    return q / (1 + a**2 * g2 / 4)**2


def gaussian_ft(g2):
    return q * np.exp(-g2 * sigma**2 / 2)


def reciprocal_grid(lengths, nmax=60):
    """Squared G vectors without G=0, and cos(G.r) at the cell corner."""
    n = np.arange(-nmax, nmax + 1)
    gx, gy, gz = [(2 * PI * n / length)**2 for length in lengths]
    g2 = (gx[:, None, None] + gy[None, :, None] + gz[None, None, :]).ravel()
    s = 1.0 - 2.0 * (np.abs(n) % 2)
    phase = (s[:, None, None] * s[None, :, None] * s[None, None, :]).ravel()
    keep = g2 > 0
    return g2[keep], phase[keep]


def periodic_energy(ft, lengths):
    g2, _ = reciprocal_grid(lengths)
    total = np.sum(4 * PI * ft(g2)**2 / g2)
    return COULOMB * total / (2 * eps * np.prod(lengths))


def real_distances(lengths, nmax=5):
    n = np.arange(-nmax, nmax + 1)
    x, y, z = np.meshgrid(*[n * length for length in lengths], indexing="ij")
    r = np.sqrt(x**2 + y**2 + z**2).ravel()
    return r[r > 0]


def point_potential(lengths, splitting=2.0):
    """Ewald potential at a unit point charge, its own potential removed."""
    volume = np.prod(lengths)
    eta = splitting / volume**(1 / 3)
    r = real_distances(lengths)
    g2, _ = reciprocal_grid(lengths, 9)
    return (np.sum(erfc(eta * r) / r)
            + 4 * PI / volume * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
            - 2 * eta / np.sqrt(PI) - PI / (eta**2 * volume))


def overlap_energy(lengths):
    r = real_distances(lengths)
    bracket = 1 / r + 11 / (8 * a) + 3 * r / (4 * a**2) + r**2 / (6 * a**3)
    return COULOMB * q**2 / (2 * eps) * np.sum(np.exp(-2 * r / a) * bracket)


def point_term(lengths):
    return COULOMB * q**2 * point_potential(lengths) / (2 * eps)


def volume_term(lengths):
    return COULOMB * 2 * PI * q**2 * a**2 / (eps * np.prod(lengths))


# Norm, second moment and Fourier transform from the density itself
rmax = 30 * a
norm = quad(lambda r: 4 * PI * r**2 * density(r), 0, rmax, epsabs=1e-12)[0]
moment = quad(lambda r: 4 * PI * r**4 * density(r), 0, rmax, epsabs=1e-12)[0] / q
assert abs(norm - q) < 1e-9
assert abs(moment - 3 * a**2) < 1e-9
for g in (2.0, 9.0, 25.0):
    direct = quad(lambda r: 4 * PI * r * density(r) * np.sin(g * r) / g,
                  0, rmax, epsabs=1e-12, limit=300)[0]
    assert abs(direct - model_ft(g**2)) < 1e-8

# Isolated energy by assembling the charge shell by shell
def enclosed(r):
    return quad(lambda s: 4 * PI * s**2 * density(s), 0, r, epsabs=1e-12)[0]

iso_direct = COULOMB / eps * quad(
    lambda r: 4 * PI * r * density(r) * enclosed(r), 0, rmax, epsabs=1e-10)[0]
iso = COULOMB * 5 * q**2 / (16 * eps * a)
assert abs(iso_direct - iso) < 1e-7

# Periodic energy: direct reciprocal sum against the derived terms.
# The last cell is small enough for the overlap to be plainly visible.
cube = (L, L, L)
small_cube = (5 * a, 5 * a, 5 * a)
for cell in (cube, (8 * a, 9 * a, 11 * a), small_cube):
    assert abs(point_potential(cell, 2.0) - point_potential(cell, 3.0)) < 1e-9
    derived = iso + point_term(cell) + volume_term(cell) - overlap_energy(cell)
    assert abs(periodic_energy(model_ft, cell) - derived) < 1e-7
assert overlap_energy(small_cube) > 1e-3
assert overlap_energy(cube) < 1e-5

# Alignment: a Gaussian charge corrected with the exponential model
volume = L**3
g2, corner_phase = reciprocal_grid(cube)
align_direct = COULOMB / (eps * volume) * np.sum(
    4 * PI / g2 * (gaussian_ft(g2) - model_ft(g2)) * corner_phase)
gaussian_moment = quad(lambda r: 4 * PI * r**4 * np.exp(-r**2 / (2 * sigma**2))
                       / (2 * PI * sigma**2)**1.5, 0, 12 * sigma)[0]
align = COULOMB * 2 * PI * q * (gaussian_moment - moment) / (3 * eps * volume)
assert abs(align_direct - align) < 2e-6
gaussian_iso = COULOMB / (PI * eps) * quad(
    lambda g: gaussian_ft(g**2)**2, 0, 12 / sigma, epsabs=1e-11)[0]
gaussian_per = periodic_energy(gaussian_ft, cube)
true_correction = gaussian_iso - gaussian_per
periodic = periodic_energy(model_ft, cube)
model_correction = iso - periodic
aligned_correction = model_correction - q * align_direct
assert abs(true_correction - aligned_correction) < 5e-6
assert abs(true_correction - model_correction) > 1e-3

# Wave-vector-dependent electronic screening, Thomas-Fermi estimate:
# 1/eps(G) = 1/eps + (1 - 1/eps) G^2/(G^2 + kappa^2)
electron_density = valence_electrons / lattice**3
k_tf2 = 4 * (3 * electron_density / PI)**(1 / 3) / BOHR
kappa2 = k_tf2 * eps / (eps - 1)
for g in (1.0, 10.0, 40.0):
    eps_g = 1 + 1 / (1 / (eps - 1) + g**2 / k_tf2)
    split = 1 / eps + (1 - 1 / eps) * g**2 / (g**2 + kappa2)
    assert abs(1 / eps_g - split) < 1e-12
weight = 1 - 1 / eps
short_per = COULOMB * weight / (2 * volume) * np.sum(
    4 * PI * model_ft(g2)**2 / (g2 + kappa2))
short_iso = COULOMB * weight / PI * quad(
    lambda g: g**2 * model_ft(g**2)**2 / (g**2 + kappa2),
    0, np.inf, epsabs=1e-11, limit=300)[0]
short_shift = -COULOMB * 2 * PI * q**2 * weight / (kappa2 * volume)
assert abs(short_per - short_iso - short_shift) < 5e-6

# Worked numbers
madelung = -L * point_potential(cube)
print(f"Charge q: {q:.0f} e")
print(f"Relative permittivity, frozen ions: {eps:.1f}")
print(f"Model length a: {a:.2f} nm")
print(f"Cell side L: {L:.2f} nm")
print(f"Cell volume V: {volume:.3f} nm^3")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print(f"Mean square radius of model: {moment:.4f} nm^2")
print(f"Simple cubic Madelung constant: {madelung:.6f}")
print(f"Isolated energy, quadrature: {iso_direct:.5f} eV")
print(f"Isolated energy, formula: {iso:.5f} eV")
print(f"Point-charge lattice term: {point_term(cube):.5f} eV")
print(f"Volume term: {volume_term(cube):.5f} eV")
print(f"Image overlap S: {overlap_energy(cube):.2e} eV")
print(f"Periodic energy, direct sum: {periodic:.5f} eV")
print(f"Model correction E_iso - E_per: {model_correction:.5f} eV")
print(f"Overlap S in cube of side 5a: {overlap_energy(small_cube):.5f} eV")
print(f"Volume term in cube of side 5a: {volume_term(small_cube):.5f} eV")
print("Remaining error E_per + correction - E_iso:")
for side in (1.2, 1.6, 2.0):
    cell = (side, side, side)
    raw = periodic_energy(model_ft, cell) - iso
    point_only = raw - point_term(cell)
    full = point_only - volume_term(cell)
    print(f" L={side:.1f} nm, uncorrected: {raw:.5f} eV")
    print(f" L={side:.1f} nm, point term only: {point_only:.5f} eV")
    print(f" L={side:.1f} nm, both terms: {full:.1e} eV")
print(f"Gaussian width sigma: {sigma:.2f} nm")
print(f"Gaussian mean square radius: {gaussian_moment:.4f} nm^2")
print(f"Alignment C at cell corner: {align_direct:.5f} V")
print(f"Alignment C, moment formula: {align:.5f} V")
print(f"Gaussian isolated energy: {gaussian_iso:.5f} eV")
print(f"Gaussian periodic energy: {gaussian_per:.5f} eV")
print(f"Gaussian true correction: {true_correction:.5f} eV")
print(f"Model correction - qC: {aligned_correction:.5f} eV")
print(f"Valence density, rough: {electron_density:.0f} nm^-3")
print(f"Screening length 1/kappa: {1 / np.sqrt(kappa2):.4f} nm")
print(f"Short-range shift of volume term: {short_shift:.5f} eV")
print(f"Short-range addition to E_iso: {short_iso:.3f} eV")
field = COULOMB * q / (eps * (L / 2)**2) * 10
print(f"Isolated field at L/2, frozen ions: {field:.2f} MV/cm")
for temperature in (300.0, 400.0):
    static = curie_constant / (temperature - curie_temperature)
    scale = eps / static
    print(f"Static permittivity at {temperature:.0f} K, rough: {static:.0f}")
    print(f" Model correction, uniform screening only: {1000 * model_correction * scale:.1f} meV")
    print(f" Isolated field at L/2: {field * scale:.3f} MV/cm")
print("PASS")
```

Printed output:

```
Charge q: 2 e
Relative permittivity, frozen ions: 6.0
Model length a: 0.15 nm
Cell side L: 1.60 nm
Cell volume V: 4.096 nm^3
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Mean square radius of model: 0.0675 nm^2
Simple cubic Madelung constant: 2.837297
Isolated energy, quadrature: 1.99995 eV
Isolated energy, formula: 1.99995 eV
Point-charge lattice term: -0.85117 eV
Volume term: 0.03313 eV
Image overlap S: 2.97e-07 eV
Periodic energy, direct sum: 1.18192 eV
Model correction E_iso - E_per: 0.81804 eV
Overlap S in cube of side 5a: 0.00871 eV
Volume term in cube of side 5a: 0.32169 eV
Remaining error E_per + correction - E_iso:
 L=1.2 nm, uncorrected: -1.05639 eV
 L=1.2 nm, point term only: 0.07850 eV
 L=1.2 nm, both terms: -3.9e-05 eV
 L=1.6 nm, uncorrected: -0.81804 eV
 L=1.6 nm, point term only: 0.03313 eV
 L=1.6 nm, both terms: -3.0e-07 eV
 L=2.0 nm, uncorrected: -0.66397 eV
 L=2.0 nm, point term only: 0.01696 eV
 L=2.0 nm, both terms: -3.8e-09 eV
Gaussian width sigma: 0.20 nm
Gaussian mean square radius: 0.1200 nm^2
Alignment C at cell corner: 0.01289 V
Alignment C, moment formula: 0.01289 V
Gaussian isolated energy: 1.35402 eV
Gaussian periodic energy: 0.56176 eV
Gaussian true correction: 0.79226 eV
Model correction - qC: 0.79226 eV
Valence density, rough: 375 nm^-3
Screening length 1/kappa: 0.0394 nm
Short-range shift of volume term: -0.01143 eV
Short-range addition to E_iso: 0.457 eV
Isolated field at L/2, frozen ions: 7.50 MV/cm
Static permittivity at 300 K, rough: 302
 Model correction, uniform screening only: 16.3 meV
 Isolated field at L/2: 0.149 MV/cm
Static permittivity at 400 K, rough: 219
 Model correction, uniform screening only: 22.4 meV
 Isolated field at L/2: 0.205 MV/cm
PASS
```
